# The principal angle of a bare absorbing substrate and psi: a numerical check

```python
"""Principal angle of a bare absorbing substrate in ellipsometry.

Result under test: with rho = r_p/r_s = tan(psi) exp(i Delta),
  Delta = 90 deg  <=>  |q| = a,   q = sqrt(eps - sin^2 phi),
  a = sin(phi) tan(phi), and at that angle arg q = -2 psi, so that
  eps = sin^2(phi) * (1 + tan^2(phi) * exp(-4 i psi)).
Symbols: phi angle of incidence from vacuum, eps = eps1 - i eps2 the
dielectric function for the time factor exp(+i omega t), r_s the ratio of
electric and r_p the ratio of magnetic amplitudes (reflected/incident).
The independent road solves the continuity conditions of the tangential
fields as a linear system, with no Fresnel formula.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

deg = np.pi / 180


def normal_wavenumber(eps, phi):
    """Normal wave number divided by omega/c; decaying root."""
    return np.sqrt(complex(eps) - np.sin(phi)**2)


def reflection(pol, phi, eps_sub, film=None):
    """Reflected amplitude from field continuity; film = (eps, k0*d)."""
    def admittance(eps):
        q = normal_wavenumber(eps, phi)
        return q if pol == "s" else q / eps
    y0, ys = np.cos(phi), admittance(eps_sub)
    if film is None:
        matrix = np.array([[1, -1], [-y0, -ys]], complex)
        return np.linalg.solve(matrix, np.array([-1, -y0], complex))[0]
    eps_f, k0d = film
    yf = admittance(eps_f)
    down = np.exp(-1j * k0d * normal_wavenumber(eps_f, phi))
    up = 1 / down
    matrix = np.array([[1, -1, -1, 0],
                       [-y0, -yf, yf, 0],
                       [0, down, up, -1],
                       [0, yf * down, -yf * up, -ys]], complex)
    return np.linalg.solve(matrix, np.array([-1, -y0, 0, 0], complex))[0]


def rho_fields(phi, eps_sub, film=None):
    return (reflection("p", phi, eps_sub, film)
            / reflection("s", phi, eps_sub, film))


def principal_angle(eps_sub, film=None):
    """Angle at which the field solution has Re rho = 0."""
    return brentq(lambda f: rho_fields(f, eps_sub, film).real,
                  1 * deg, 89.9 * deg, xtol=1e-14)


def a_of(phi):
    return np.sin(phi) * np.tan(phi)


def eps_from_rho(rho, phi):
    """Bare-substrate inversion of a measured rho."""
    q = a_of(phi) * (1 - rho) / (1 + rho)
    return np.sin(phi)**2 + q**2


def eps_from_principal(phi, psi):
    return np.sin(phi)**2 * (1 + np.tan(phi)**2 * np.exp(-4j * psi))


n_si, k_si = 5.0, 3.6            # rough typical values, silicon at 4 eV
eps_si = (n_si - 1j * k_si)**2
samples = [eps_si, -12 - 1.5j, 15 - 0.2j, 2.3 - 0.5j, -0.5 - 0.3j, 1 - 4j]

# Ratio formula and its inversion against the field solution.
for eps in samples:
    for phi in np.array([10, 35, 60, 75, 88]) * deg:
        q, a = normal_wavenumber(eps, phi), a_of(phi)
        rho = rho_fields(phi, eps)
        assert abs(rho - (a - q) / (a + q)) < 1e-10
        assert abs(eps_from_rho(rho, phi) - eps) < 1e-7 * abs(eps)
        assert rho.imag > 0

# Modulus and phase of q at the angle where the fields give Delta = 90 deg.
for eps in samples:
    phi = principal_angle(eps)
    rho, q = rho_fields(phi, eps), normal_wavenumber(eps, phi)
    psi = np.arctan(abs(rho))
    assert abs(np.angle(rho) - np.pi / 2) < 1e-8
    assert abs(abs(q) / a_of(phi) - 1) < 1e-9
    assert abs(np.angle(q) + 2 * psi) < 1e-9
    assert 0 < psi < np.pi / 4
    assert abs(eps_from_principal(phi, psi) - eps) < 1e-8 * abs(eps)

# Transparent limit: rho vanishes and changes sign at the Brewster angle.
brewster = np.arctan(1.5)
assert abs(rho_fields(brewster, 2.25)) < 1e-12
assert rho_fields(brewster - 0.01, 2.25).real < 0
assert rho_fields(brewster + 0.01, 2.25).real > 0


def cubic_angles(eps):
    """All principal angles from the cubic in x = sin^2 phi."""
    e1, m2 = eps.real, abs(eps)**2
    roots = np.roots([-2 * (1 + e1), m2 + 4 * e1 + 1, -2 * (m2 + e1), m2])
    real = roots[abs(roots.imag) < 1e-12].real
    return np.sort(np.arcsin(np.sqrt(real[(real > 0) & (real < 1)])))


def scanned_angles(eps):
    """All principal angles from sign changes of the field solution."""
    grid = np.arange(1.03, 89.9, 0.25) * deg
    values = [rho_fields(f, eps).real for f in grid]
    return np.array([brentq(lambda f: rho_fields(f, eps).real,
                            grid[i], grid[i + 1], xtol=1e-14)
                     for i in range(len(grid) - 1)
                     if values[i] * values[i + 1] < 0])


eps_triple = 0.1 - 0.001j
for eps in samples + [eps_triple]:
    from_cubic, from_scan = cubic_angles(eps), scanned_angles(eps)
    assert len(from_cubic) == len(from_scan)
    assert np.allclose(from_cubic, from_scan, atol=1e-8, rtol=0)
triple = scanned_angles(eps_triple)
assert len(triple) == 3
rng = np.random.default_rng(5)
for _ in range(2000):
    e1 = rng.uniform(1, 50) if rng.random() < 0.5 else rng.uniform(-50, 0)
    assert len(cubic_angles(e1 - 1j * rng.uniform(0.01, 50))) == 1

# Silicon example.
phi_p = principal_angle(eps_si)
rho_p = rho_fields(phi_p, eps_si)
psi_p = np.arctan(abs(rho_p))
q_p = normal_wavenumber(eps_si, phi_p)

# Decoupling of small errors: vary eps, read psi and Delta from the fields.
for direction in (1, 1j):
    step = 1e-4 * direction
    hi, lo = (rho_fields(phi_p, eps_si + s) for s in (step, -step))
    d_psi = np.arctan(abs(hi)) - np.arctan(abs(lo))
    d_delta = np.angle(hi) - np.angle(lo)
    d_lnq = np.log(normal_wavenumber(eps_si + step, phi_p)
                   / normal_wavenumber(eps_si - step, phi_p))
    size = abs(d_lnq)
    assert abs(d_lnq.real - np.sin(2 * psi_p) * d_delta) < 1e-5 * size
    assert abs(d_lnq.imag + 2 * d_psi) < 1e-5 * size

# Other substrates with the same principal angle and another psi.
companions = []
for psi_other in (10 * deg, 30 * deg):
    eps_other = eps_from_principal(phi_p, psi_other)
    rho = rho_fields(phi_p, eps_other)
    assert abs(np.angle(rho) - np.pi / 2) < 1e-9
    assert abs(np.arctan(abs(rho)) - psi_other) < 1e-9
    companions.append((psi_other, eps_other))

# Effects left out of the bare-substrate model.
energy = 4.0                                             # eV
wavelength = const.h * const.c / (energy * const.e) * 1e9  # nm
k0 = 2 * np.pi / wavelength                              # 1/nm
depth = 1 / (2 * k0 * abs(q_p.imag))                     # nm, intensity
eps_oxide, d_oxide, d_rough = 2.2, 2.0, 0.5              # rough values
oxide = (eps_oxide, k0 * d_oxide)

# The film solver against the summed multiple reflections.
for pol in "sp":
    def y(eps):
        q = normal_wavenumber(eps, phi_p)
        return q if pol == "s" else q / eps
    r01 = (y(1) - y(eps_oxide)) / (y(1) + y(eps_oxide))
    r12 = (y(eps_oxide) - y(eps_si)) / (y(eps_oxide) + y(eps_si))
    loop = np.exp(-2j * oxide[1] * normal_wavenumber(eps_oxide, phi_p))
    t01_t10 = 1 - r01**2
    series = r01 + sum(t01_t10 * r12 * loop * (-r01 * r12 * loop)**m
                       for m in range(400))
    assert abs(series - reflection(pol, phi_p, eps_si, oxide)) < 1e-9

phi_ox = principal_angle(eps_si, oxide)
psi_ox = np.arctan(abs(rho_fields(phi_ox, eps_si, oxide)))
eps_ox_apparent = eps_from_principal(phi_ox, psi_ox)

mix_roots = np.roots([-4, eps_si + 1, 2 * eps_si])       # half void
eps_mix = mix_roots[np.argmax(mix_roots.real)]
assert abs((eps_si - eps_mix) / (eps_si + 2 * eps_mix)
           + (1 - eps_mix) / (1 + 2 * eps_mix)) < 1e-10
assert eps_mix.imag < 0
rough = (eps_mix, k0 * d_rough)
phi_ro = principal_angle(eps_si, rough)
psi_ro = np.arctan(abs(rho_fields(phi_ro, eps_si, rough)))
eps_ro_apparent = eps_from_principal(phi_ro, psi_ro)

gap_shift, eps_slope, d_temp = 0.3e-3, 60.0, 10.0        # rough values
err = 0.05 * deg
shift = {
    "2 nm oxide": abs(eps_ox_apparent - eps_si),
    "0.5 nm roughness": abs(eps_ro_apparent - eps_si),
    "10 K temperature change": gap_shift * d_temp * eps_slope,
    "0.05 deg angle offset":
        abs(eps_from_rho(rho_fields(phi_p + err, eps_si), phi_p) - eps_si),
    "0.05 deg error in psi":
        abs(eps_from_rho(1j * np.tan(psi_p + err), phi_p) - eps_si),
    "0.05 deg error in Delta":
        abs(eps_from_rho(rho_p * np.exp(1j * err), phi_p) - eps_si),
}
assert max(shift, key=shift.get) == "2 nm oxide"


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_eps(label, eps):
    print(f"{label}: eps1 = {eps.real:.2f}, eps2 = {-eps.imag:.2f}")


show("photon energy", energy, "eV", 1)
show("vacuum wavelength", wavelength, "nm", 1)
show("refractive index n (rough, silicon)", n_si, "", 1)
show("extinction coefficient k (rough, silicon)", k_si, "", 1)
show_eps("substrate", eps_si)
show("principal angle from fields", phi_p / deg, "deg")
show("Delta there", np.angle(rho_p) / deg, "deg")
show("psi there", psi_p / deg, "deg")
show("tan psi there", np.tan(psi_p), "", 4)
show("sin^2 phi there", np.sin(phi_p)**2, "", 4)
show("sin phi tan phi there", a_of(phi_p), "", 4)
show("|q| there", abs(q_p), "", 4)
show("arg q there", np.angle(q_p) / deg, "deg")
show("circle radius a^2 in eps plane", a_of(phi_p)**2, "", 2)
show_eps("recovered from angle and psi", eps_from_principal(phi_p, psi_p))
for psi_other, eps_other in companions:
    show_eps(f"same angle, psi = {psi_other / deg:.0f} deg", eps_other)
show("sin 2psi (weight of Delta error)", np.sin(2 * psi_p), "", 4)
show("intensity penetration depth", depth, "nm", 2)
show("oxide dielectric constant (rough)", eps_oxide, "", 1)
show("oxide thickness (rough)", d_oxide, "nm", 1)
show("principal angle with oxide", phi_ox / deg, "deg")
show("psi at that angle with oxide", psi_ox / deg, "deg")
show_eps("apparent substrate, oxide ignored", eps_ox_apparent)
show("roughness layer thickness (rough)", d_rough, "nm", 1)
show("principal angle with roughness", phi_ro / deg, "deg")
show("psi at that angle with roughness", psi_ro / deg, "deg")
show_eps("apparent substrate, roughness ignored", eps_ro_apparent)
show("band energy shift (rough)", gap_shift * 1e3, "meV/K", 1)
show("slope of eps with energy (rough)", eps_slope, "1/eV", 0)
for cause, size in shift.items():
    show(f"|change of eps|, {cause}", size, "", 2)
show_eps("case with three principal angles (eps2 x 1000 = "
         f"{-1000 * eps_triple.imag:.0f})", eps_triple)
print("its principal angles:",
      ", ".join(f"{f / deg:.2f}" for f in triple), "deg")
print("done: every assertion held")
```

Output:

```
photon energy: 4.0 eV
vacuum wavelength: 310.0 nm
refractive index n (rough, silicon): 5.0
extinction coefficient k (rough, silicon): 3.6
substrate: eps1 = 12.04, eps2 = 36.00
principal angle from fields: 80.861 deg
Delta there: 90.000 deg
psi there: 18.229 deg
tan psi there: 0.3293
sin^2 phi there: 0.9748
sin phi tan phi there: 6.1370
|q| there: 6.1370
arg q there: -36.457 deg
circle radius a^2 in eps plane: 37.66
recovered from angle and psi: eps1 = 12.04, eps2 = 36.00
same angle, psi = 10 deg: eps1 = 29.83, eps2 = 24.21
same angle, psi = 30 deg: eps1 = -17.86, eps2 = 32.62
sin 2psi (weight of Delta error): 0.5942
intensity penetration depth: 6.76 nm
oxide dielectric constant (rough): 2.2
oxide thickness (rough): 2.0 nm
principal angle with oxide: 80.108 deg
psi at that angle with oxide: 21.095 deg
apparent substrate, oxide ignored: eps1 = 4.10, eps2 = 31.76
roughness layer thickness (rough): 0.5 nm
principal angle with roughness: 80.596 deg
psi at that angle with roughness: 19.114 deg
apparent substrate, roughness ignored: eps1 = 9.28, eps2 = 34.49
band energy shift (rough): 0.3 meV/K
slope of eps with energy (rough): 60 1/eV
|change of eps|, 2 nm oxide: 9.01
|change of eps|, 0.5 nm roughness: 3.14
|change of eps|, 10 K temperature change: 0.18
|change of eps|, 0.05 deg angle offset: 0.43
|change of eps|, 0.05 deg error in psi: 0.13
|change of eps|, 0.05 deg error in Delta: 0.04
case with three principal angles (eps2 x 1000 = 1): eps1 = 0.10, eps2 = 0.00
its principal angles: 17.55, 19.81, 41.27 deg
done: every assertion held
```
